# Zero-Point Energy of Hafnia under a One Percent Frequency Shift

## The physical situation

A thin film of hafnia, HfO$_2$, can take several crystal structures, and a ferroelectric memory capacitor needs a polar one. Strain, doping or a change of structure alters the stiffness of the bonds, and with it the frequencies at which the atoms vibrate. Even at absolute zero the vibrations hold energy, so a frequency shift changes the energy of the crystal. How large is this change if the average frequency is 10 THz and all frequencies rise by one percent?

The 10 THz is a given round value, not a computed property of hafnia. Here $\nu$ is an ordinary frequency in cycles per second, $\omega=2\pi\nu$ is the angular frequency, and one vibrational quantum is $h\nu=\hbar\omega$. The shift is fractional: each $\nu_j$ becomes $(1+\delta)\nu_j$, with $\delta=0.01$.

The zero-point energy is the low-temperature limit of the vibrational free energy. The estimate therefore has two parts: the limit itself, and the first correction that shows when the limit is no longer enough.

## Nine modes per formula unit

Take a crystal of $N$ formula units at a stable equilibrium. It has $3N$ atoms and $9N$ displacement components $u_a$. For small displacements the potential energy, measured from the static minimum, is

$$V=\frac12\sum_{ab}K_{ab}u_au_b .$$

Dropping the higher powers of $u$ is the harmonic approximation. Define $w_a=\sqrt{m_a}\,u_a$ and the dynamical matrix $D_{ab}=K_{ab}/\sqrt{m_am_b}$. Then $V=\frac12\sum_{ab} D_{ab}w_aw_b$, and the kinetic energy is $\frac12\sum_a\dot w_a^2$. The real symmetric matrix $D$ is diagonalized by a rotation to new coordinates $Q_j$. A rotation keeps the form of the kinetic energy and the commutation relations, so

$$H=\sum_{j=1}^{9N}\frac12\left(P_j^2+\omega_j^2Q_j^2\right),$$

where $\omega_j^2$ are the eigenvalues of $D$. The crystal is a set of $9N$ independent oscillators, nine per formula unit.

This count holds for every structure of hafnia. If the primitive cell holds $Z$ formula units, there are $9Z$ branches and $N/Z$ wavevectors, and $9Z\times N/Z=9N$. The nine modes per formula unit are therefore a count over all wavevectors, not the modes at a single one.

With periodic boundary conditions, three of the $9N$ modes are rigid translations of the whole crystal. They have zero frequency and no zero-point energy. Their share of the modes is $3/(9N)$, which vanishes for a large crystal. A free finite crystal also has three rigid rotations, whose share vanishes in the same way. Acoustic modes of finite wavelength have nonzero frequency and must be counted.

## The energy of one mode

For one mode, with $[Q,P]=i\hbar$ and $\omega>0$, define

$$a=\sqrt{\frac{\omega}{2\hbar}}\left(Q+\frac{iP}{\omega}\right).$$

Multiplying by the adjoint gives

$$a^\dagger a=\frac{\omega}{2\hbar}\left(Q^2+\frac{P^2}{\omega^2}+\frac{i}{\omega}[Q,P]\right)
=\frac{1}{\hbar\omega}\,\frac{P^2+\omega^2Q^2}{2}-\frac12 ,$$

because $i[Q,P]=-\hbar$. Hence

$$H=\hbar\omega\left(a^\dagger a+\tfrac12\right).$$

The expectation value of $a^\dagger a$ is the squared length of $a\psi$ and cannot be negative, so no state lies below $\hbar\omega/2$. The bound is reached if $a\psi=0$. With $P=-i\hbar\,d/dQ$ this reads $Q\psi+(\hbar/\omega)\psi'=0$, whose solution $\psi\propto e^{-\omega Q^2/2\hbar}$ is normalizable. The ground-state energy is

$$E_0=\frac{\hbar\omega}{2}=\frac{h\nu}{2}.$$

The higher levels are needed for the thermal correction. From $[a,a^\dagger]=1$, the operator $a$ lowers an eigenvalue of $a^\dagger a$ by one and $a^\dagger$ raises it by one. Repeated lowering must stop, since negative eigenvalues are forbidden, and it can stop only at a state with $a\psi=0$. The eigenvalues are therefore $n=0,1,2,\dots$, and $E_n=(n+\frac12)h\nu$. Each level occurs once, because the equation $a\psi=0$ has one independent solution.

## The leading result

Summing $h\nu_j/2$ over the modes and dividing by $N$ gives the zero-point energy per formula unit,

$$E_{\rm zp}=\frac{1}{N}\sum_{j=1}^{9N}\frac{h\nu_j}{2}=\frac92h\bar\nu,
\qquad \bar\nu=\frac{1}{9N}\sum_j\nu_j .$$

Only the arithmetic mean enters. Multiplying every frequency by $1+\delta$ multiplies $\bar\nu$ by the same factor, so

$$\boxed{\Delta E=\frac92h\bar\nu\,\delta}$$

Within the harmonic approximation there is no $\delta^2$ term, because the energy is linear in the frequencies. Stiffening raises the energy, and softening by the same fraction lowers it by the same amount.

The numbers follow in three steps:

$$h\bar\nu=(6.62607\times10^{-34}\ {\rm J\,s})(10^{13}\ {\rm s^{-1}})=6.6261\times10^{-21}\ {\rm J},$$

$$E_{\rm zp}=4.5\times6.6261\times10^{-21}\ {\rm J}=2.9817\times10^{-20}\ {\rm J},$$

$$\Delta E=0.01\,E_{\rm zp}=2.98\times10^{-22}\ {\rm J}.$$

The change is 1.86 meV per formula unit, or 0.180 kJ/mol. The input is a round average, so "about 2 meV" is as much as the estimate deserves; further digits serve to compare formulas.

If the rise is read instead as the same absolute shift of 0.1 THz for every mode, the sum of the nine shifts is $9\times0.1=0.9$ THz. The fractional reading gives $0.01\times9\times10=0.9$ THz as well. The two readings agree for a large crystal, where the unshifted rigid translations carry no weight. If the modes shift by different fractions $\delta_j$, the change is $(h/2N)\sum_j\nu_j\delta_j$, in which high-frequency modes weigh more.

## What the shift requires of the bonds

Let all force constants be multiplied by $1+\kappa$ at fixed masses. Every eigenvalue $\omega_j^2$ of $D$ is then multiplied by $1+\kappa$, so

$$\delta=\sqrt{1+\kappa}-1=\frac{\kappa}{2}-\frac{\kappa^2}{8}+\dots$$

For $\delta=0.01$ the required rise is $\kappa=(1.01)^2-1=0.0201$, or 2.01 percent. The leading term $\kappa/2$ gives 0.01005, which is 0.5 percent above the true $\delta$. The next term subtracts 0.00005 and removes nearly all of this error. The energy is linear in the frequencies but not in the force constants.

## A crystal with widely spread frequencies

The role of the average is illustrated by a periodic model crystal of 64 formula units in the fluorite arrangement. Each light atom (16 u) is joined by springs to its four heavy neighbours (180 u), with stiffness 92.15 N/m along the bond and 18.43 N/m across it. These values were chosen to set the mean of this 64-unit crystal to 10 THz; on a dense mesh of wavevectors the same springs give 10.004 THz. The model illustrates counting and averaging; it is not a phonon calculation for hafnia.

Of its 576 modes, 573 have nonzero frequency, from 2.20 to 13.90 THz. After all springs were stiffened by 2.01 percent, the summed zero-point energy had risen by $2.9817\times10^{-22}$ J per formula unit, in agreement with the boxed formula. This agreement is built in, since a common scaling of the springs multiplies every frequency by 1.01 and the mean was fitted; it confirms the mode count and the square-root relation, nothing more.

The same crystal shows what other averages would do. Its root-mean-square frequency is 10.911 THz, which would make $\Delta E$ 9.1 percent too large. The excess has a definite sign, since

$$\langle\nu^2\rangle-\bar\nu^2=\langle(\nu-\bar\nu)^2\rangle\ge0 .$$

The mean over the nine zone-centre modes of the primitive cell, which holds one formula unit, is 8.901 THz, which would make $\Delta E$ 11 percent too small. The reason can be traced in this model. The sum of $\omega^2$ over the nine branches at one wavevector is the trace of the dynamical matrix. The wavevector enters that matrix through springs joining an atom to an equivalent atom in another cell, or through blocks linking different kinds of site. The first kind of spring is absent here, and the second kind of block lies off the diagonal. The trace, and with it $\langle\nu^2\rangle$, is therefore the same at every wavevector. The mean then falls where the spread is larger. The variance is $10.911^2-10.000^2\approx19$ THz$^2$ over the whole crystal and $10.911^2-8.901^2\approx40$ THz$^2$ at the zone centre, where three of the nine frequencies are zero. The error is smaller for a larger cell: the zone centre of the cubic cell with four formula units has 36 modes, only three of them at zero, and their mean in this model is 9.86 THz, 1.4 percent low.

## The free energy at finite temperature

At temperature $T$ the quantity that decides between bulk structures in equilibrium at fixed volume is the free energy. For one mode, put $x=h\nu/k_BT$. The partition function is a geometric series,

$$\mathcal Z=\sum_{n=0}^{\infty}e^{-(n+1/2)x}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)},$$

so $F=-k_BT\ln\mathcal Z=k_BT\ln[2\sinh(x/2)]$. Since $dx/d\nu=h/k_BT$,

$$\frac{dF}{d\nu}=\frac h2\coth\frac x2 .$$

A small fractional shift changes $\nu$ by $\nu\delta$. If all nine modes lie at $\bar\nu$, so that $x=h\bar\nu/k_BT$, the change per formula unit to first order in $\delta$ is

$$\Delta F_1=\frac92h\bar\nu\,\delta\,\coth\frac x2=\Delta E\,\coth\frac x2 .$$

The temperature enters through the single ratio $x$, and each end of its range has its own expansion.

### Low temperature: $x\gg1$

Multiplying the numerator and denominator of $\coth(x/2)$ by $e^{-x/2}$ gives

$$\coth\frac x2=\frac{1+e^{-x}}{1-e^{-x}}=1+\frac{2e^{-x}}{1-e^{-x}}=1+2e^{-x}+2e^{-2x}+\dots$$

With the first correction,

$$\Delta F_1\simeq\Delta E\left(1+2e^{-h\bar\nu/k_BT}\right).$$

The leading term is the zero-point result. The correction comes from the few quanta that are thermally excited, each of which costs more after the shift.

### High temperature: $x\ll1$

Put $y=x/2$. From $\cosh y=1+y^2/2+\dots$ and $\sinh y=y(1+y^2/6+\dots)$,

$$y\coth y=\left(1+\frac{y^2}{2}\right)\left(1-\frac{y^2}{6}\right)+O(y^4)=1+\frac{y^2}{3}+O(y^4).$$

Since $\Delta F_1=9k_BT\delta\,(y\coth y)$,

$$\Delta F_1\simeq9k_BT\,\delta\left(1+\frac{x^2}{12}\right).$$

The leading term contains neither $h$ nor $\bar\nu$. It is an entropy effect: the classical vibrational energy is $k_BT$ per mode whatever the frequency, but a stiffer oscillator explores a smaller range of positions and has less entropy. Planck's constant returns in the first correction.

### Room temperature

At 300 K, $k_BT=4.1419\times10^{-21}$ J and $x=6.6261/4.1419=1.5997$. This is neither large nor small. The full factor is $\coth(x/2)=1.5061$, so

$$\Delta F_1=1.5061\times2.9817\times10^{-22}\ {\rm J}=4.491\times10^{-22}\ {\rm J}.$$

The expansions compare with this value as follows.

| Approximation | Value ($10^{-22}$ J) | Error relative to $\Delta F_1$ |
|---|---|---|
| Zero-point term | 2.982 | −34 % |
| With $2e^{-x}=0.404$ | 4.186 | −6.8 % |
| Classical term | 3.728 | −17 % |
| With $x^2/12=0.213$ | 4.523 | +0.7 % |

At room temperature the corrected classical expansion is the better of the two, although the quantum $h\bar\nu$ exceeds $k_BT$. The first omitted terms explain this. Carried one order further, the expansion of $y\coth y$ gains the term $\left(\frac1{24}-\frac1{12}+\frac1{36}-\frac1{120}\right)y^4=-y^4/45=-x^4/720$, which is only $-0.009$ here. The low-temperature series omits $2e^{-2x}=0.082$ and smaller terms. The zero-point term takes over when $T$ is well below $h\bar\nu/k_B=1.5997\times300\ {\rm K}\approx480$ K.

## The first correction in the size of the shift

Unlike the zero-point energy, the free energy is not linear in $\nu$. Differentiating once more, with $d(\coth y)/dy=-1/\sinh^2y$,

$$\frac{d^2F}{d\nu^2}=-\frac{h^2}{4k_BT}\,\frac{1}{\sinh^2(x/2)} .$$

The second-order term of the Taylor series is $\frac12(\nu\delta)^2F''$ and the first-order term is $\nu\delta F'$. Their ratio is

$$\frac{\nu\delta}{2}\frac{F''}{F'}=-\frac{\delta}{2}\,\frac{x/2}{\sinh(x/2)\cosh(x/2)}=-\frac{\delta}{2}\,\frac{x}{\sinh x},$$

where the last step uses $2\sinh y\cosh y=\sinh 2y$. At $x=1.5997$ one has $x/\sinh x=0.674$, so the predicted correction is $-0.34$ percent. An explicit sum over the oscillator levels, with the full one percent shift, gave $4.476\times10^{-22}$ J. This is 0.33 percent below $\Delta F_1$, as expected. As $x\to\infty$ the ratio vanishes, in accord with the linearity of the zero-point energy.

The zero-point change is thus 0.666 of the free-energy change at 300 K when all modes lie at 10 THz. It is the larger part, but not the whole.

## What a spread of frequencies does to the corrections

For a real spectrum the first-order change is a sum over modes, and the two corrections respond differently.

At high temperature each mode contributes $k_BT\delta(1+x_j^2/12)$. For a large crystal the sum per formula unit is

$$\Delta F_1\simeq9k_BT\,\delta\left[1+\frac{h^2\langle\nu^2\rangle}{12(k_BT)^2}\right].$$

Here the mean square frequency is the correct average, whereas the zero-point energy needs the arithmetic mean. In the model crystal $\langle\nu^2\rangle/\bar\nu^2=(10.911/10.000)^2=1.19$, which raises the correction at 300 K from 0.213 to 0.254.

At low temperature the change is larger in kind. Using $\frac12\coth(x/2)=\frac12+1/(e^x-1)$, the thermal part of the first-order change is $\delta$ times the thermal energy. Long acoustic waves have arbitrarily low frequencies and are excited at any $T>0$. For sound of speed $c$, $\nu=cq/2\pi$. The number of modes per formula unit, of volume $v$, with wavevector below $q$ is $vq^3/6\pi^2=4\pi v\nu^3/3c^3$ for each branch. Its derivative gives a density of modes $4\pi v\nu^2/c^3$. Summing over the three acoustic branches and averaging $c^{-3}$ over directions gives $g(\nu)=A\nu^2$. With $s=h\nu/k_BT$,

$$\int_0^\infty\frac{A\nu^2\,h\nu}{e^{h\nu/k_BT}-1}\,d\nu
=\frac{A(k_BT)^4}{h^3}\int_0^\infty\frac{s^3\,ds}{e^s-1}
=\frac{\pi^4A(k_BT)^4}{15h^3}.$$

The last integral is $\sum_{k\ge1}6/k^4=6\pi^4/90$, found by expanding $1/(e^s-1)$ in powers of $e^{-s}$. Hence, for a large crystal at low temperature,

$$\Delta F_1\simeq\delta\left[\frac92h\bar\nu+\frac{\pi^4A(k_BT)^4}{15h^3}\right].$$

The exponential correction belongs to the single-frequency model; acoustic waves replace it by a $T^4$ term. The leading term is untouched. The $T^4$ form holds only while the excited waves obey $\nu=cq/2\pi$, which means temperatures far below $h\bar\nu/k_B$. For the springs and masses of the model crystal on a dense mesh it is accurate to 3 percent up to 8 K, but at 30 K the thermal term is about 1.4 times the $T^4$ value.

## Conditions for using the estimate

The result needs a stable structure with real frequencies and small vibrations. Near a structural instability a mode may become so soft that the quartic terms in the potential matter, and $h\nu/2$ is then no longer its ground-state energy.

The static lattice energy has been left out. Strain or doping that shifts the frequencies also changes that energy, and the estimate does not say by how much. For two structures whose mean frequencies lie near 10 THz and differ by one percent, about 2 meV per formula unit is the zero-point part of their energy difference, with the structure of higher mean frequency lying higher. In a bulk crystal at equilibrium and without an applied field, which structure is favoured depends on the sum of the static and vibrational parts. In a thin film, surface and interface energies and the electric field also count, and the structure that forms during processing need not be the one of lowest energy. The numerical output below lists the computed values for the 64-unit crystal and the single-frequency model. Apart from the dense-mesh and four-formula-unit values quoted for the model crystal, the other numbers in the text follow from them by the formulas given.

## Computed results

```
INPUTS
Planck constant h = 6.62607015e-34 J s
mean frequency = 10.0 THz
fractional shift = 0.01
modes per formula unit = 9
ESTIMATE PER FORMULA UNIT
one quantum h nu = 6.6261e-21 J = 41.36 meV
zero-point energy = 2.9817e-20 J = 186.1 meV
zero-point change = 2.9817e-22 J = 1.861 meV
zero-point change = 0.1796 kJ/mol
change per mode = 3.3130e-23 J
force-constant rise needed = 2.01 percent
OSCILLATOR ON A GRID
ground-state energy = 3.31301e-21 J
half quantum = 3.31304e-21 J
change after the shift = 3.3130e-23 J
MODEL CRYSTAL
heavy mass = 180 u
light mass = 16 u
formula units = 64
all modes = 576, with nonzero frequency = 573
spring along bond = 92.15 N/m
spring across bond = 18.43 N/m
lowest nonzero frequency = 2.20 THz
highest frequency = 13.90 THz
arithmetic mean = 10.000 THz
root-mean-square = 10.911 THz
zone-centre mean = 8.901 THz
zero-point change per formula unit = 2.9817e-22 J
FREE ENERGY, ALL NINE MODES AT THE MEAN FREQUENCY
temperature = 300 K
k_B T = 4.1419e-21 J
h nu / k_B T = 1.5997
coth factor = 1.5061
first-order free-energy change = 4.4908e-22 J
free-energy change from level sum = 4.4758e-22 J
classical value 9 k_B T delta = 3.7278e-22 J
zero-point change / free-energy change = 0.666
```
